# Multiphonon Decay Across a 3000 cm⁻¹ Gap in Three Hosts

## The problem

An excited level of a rare-earth ion lies \(\Delta E=3000\) cm\(^{-1}\) above the next lower level. The ion can leave it by emitting a photon, or by giving the energy to vibrations of the host. The second process is multiphonon relaxation: one electronic transition creates several phonons at once.

Three hosts have highest phonon energies \(E_{\max}=350\), 550 and 1100 cm\(^{-1}\). Take these round model parameters, the same for every host:

- rate prefactor \(C=10^{10}\) s\(^{-1}\);
- reduction of the rate for each additional phonon \(\varepsilon=0.05\);
- total radiative rate of the upper level \(W_r=10^3\) s\(^{-1}\).

At zero temperature the rate follows the exponential gap law

\[
W(0)=C\,e^{-\alpha\Delta E},\qquad \alpha=\frac{\ln(1/\varepsilon)}{E_{\max}} .
\]

Find the multiphonon rate in each host at 0, 300 and 600 K, and the fraction of excited ions that emit a photon at 300 K. Justify the thermal factor \((1+n)^p\), where \(n\) is the mean number of phonons in a mode and \(p\) the number of phonons emitted.

Energies are given as wavenumbers, so \(E\) stands for energy divided by \(hc\), and \(kT\) is converted in the same way: \(kT=208.5\) cm\(^{-1}\) at 300 K. Rates are in s\(^{-1}\). Real hosts differ in \(C\) and \(\varepsilon\) too, and both are obtained by fitting; holding them fixed isolates the effect of the phonon energy. The rates and yields below therefore belong to this model and are not predictions for real hosts with these phonon energies, whose fitted rates can lie far from them.

## A first estimate by scaling

No phonon of the host carries more than \(E_{\max}\). The smallest whole number of phonons that can take up the gap is therefore \(\Delta E/E_{\max}\) rounded up:

\[
\frac{3000}{350}=8.57\to 9,\qquad
\frac{3000}{550}=5.45\to 6,\qquad
\frac{3000}{1100}=2.73\to 3 .
\]

Each phonon costs a factor \(1/\varepsilon=20\approx10^{1.3}\). Since \(kT\) at room temperature is below all three values of \(E_{\max}\), leave out thermal effects for now. Then

\[
W_{\rm est}=C\varepsilon^p\approx10^{\,10-1.3p}\ {\rm s^{-1}},
\]

which gives about \(0.02\), \(1.6\times10^2\) and \(1.3\times10^6\) s\(^{-1}\). Compared with \(W_r=10^3\) s\(^{-1}\), the first two hosts should let the level shine and the third should quench it.

The estimate has two weak points. It rounds the phonon number up inside a steep power law, and it treats the lattice as cold.

## The solution within the model

### The rate at zero temperature

Write \(q=\Delta E/E_{\max}\), without rounding. Inserting \(\alpha\) into the gap law gives

\[
W(0)=C\exp\!\left[-\ln(1/\varepsilon)\frac{\Delta E}{E_{\max}}\right]
=C\,\varepsilon^{q}.
\]

The gap law is thus a smooth curve through the points \(C\varepsilon^p\), which it meets when the gap is a whole multiple of \(E_{\max}\). It is an empirical interpolation. A non-integer \(q\) is a coordinate on this curve and does not mean that a fraction of a phonon is emitted.

For the 350 cm\(^{-1}\) host,

\[
\alpha=\frac{\ln 20}{350\ {\rm cm^{-1}}}=8.56\times10^{-3}\ {\rm cm},
\qquad \alpha\Delta E=25.7,
\]

and \(W(0)=0.071\) s\(^{-1}\). For the other two hosts \(\alpha\) is \(5.45\times10^{-3}\) and \(2.72\times10^{-3}\) cm, and \(W(0)\) is \(8.0\times10^2\) and \(2.8\times10^6\) s\(^{-1}\).

### The energy of the emitted phonons

A real emission process involves a whole number of phonons. I assume that the lowest possible order \(p\) dominates and that the phonons share the gap equally:

\[
pE_p=\Delta E,\qquad E_p=\frac{\Delta E}{p}\le E_{\max}.
\]

This gives \(E_p=333.3\), 500 and 1000 cm\(^{-1}\) for \(p=9\), 6 and 3. The host must have phonons near these energies that couple to the ion. In a real spectrum, unequal energies with the same sum also contribute. Because \(\ln(1+n)\) is a convex function of the phonon energy, equal sharing gives the smallest thermal factor for a given \(p\). In the 550 cm\(^{-1}\) host at 300 K, the most unequal split, five phonons of 550 and one of 250 cm\(^{-1}\), would give 2.07 instead of the 1.77 found below. Higher orders also gain weight on heating; counted with a factor \(\varepsilon\) per extra phonon, they raise the factor of the 350 cm\(^{-1}\) host at 600 K from 216 to about 250.

### The thermal factor

Consider first a single mode that receives all \(p\) phonons. For weak coupling, the part of the interaction that creates them is proportional to \((a^\dagger)^p\), where \(a^\dagger|m\rangle=\sqrt{m+1}\,|m+1\rangle\). Applying it \(p\) times to a state with \(m\) phonons gives the squared matrix element

\[
|\langle m+p|(a^\dagger)^p|m\rangle|^2=(m+1)(m+2)\cdots(m+p)=\frac{(m+p)!}{m!}.
\]

By the golden rule the rate is proportional to this number. The electronic factor and the density of final states are taken as independent of temperature.

In thermal equilibrium the mode holds \(m\) phonons with probability

\[
P_m=(1-x)x^m,\qquad x=e^{-E_p/kT}.
\]

Its mean occupation and the combination needed below are

\[
n=\frac{x}{1-x}=\frac{1}{e^{E_p/kT}-1},\qquad 1+n=\frac1{1-x}.
\]

The average requires the sum

\[
F(x)=\sum_{m=0}^{\infty}\frac{(m+p)!}{m!}x^m
=\frac{d^p}{dx^p}\sum_{m=0}^{\infty}x^{m+p},
\]

because \(p\) derivatives of \(x^{m+p}\) bring down the factors \((m+p)\cdots(m+1)\). The last sum is \(1/(1-x)\) without its first \(p\) terms, \(1+x+\dots+x^{p-1}\). Those terms have degree below \(p\) and vanish on differentiation. Hence

\[
F(x)=\frac{d^p}{dx^p}\frac1{1-x}=\frac{p!}{(1-x)^{p+1}} .
\]

Multiplying by \(1-x\) from \(P_m\), we obtain

\[
\left\langle\frac{(m+p)!}{m!}\right\rangle=\frac{p!}{(1-x)^p}=p!\,(1+n)^p .
\]

At \(T=0\) we have \(n=0\), and the average is \(p!\). The ratio of the warm rate to the cold rate is therefore \((1+n)^p\).

The same factor results if the phonons go into several modes of energy \(E_p\). If mode \(j\) receives \(p_j\) phonons, the independent averages multiply to \(\prod_j p_j!\,(1+n)^{p_j}\). The factorials do not depend on temperature, and the exponents add up to \(p\). The formula used here is

\[
W(T)=C\,e^{-\alpha\Delta E}(1+n)^p,\qquad
n=\frac1{e^{\Delta E/(pkT)}-1}.
\]

This formula joins a cold rate that is smooth in the gap to a thermal factor with a rounded \(p\). At finite temperature it therefore jumps upward when the gap passes a whole multiple of \(E_{\max}\): at 300 K by factors of 1.9, 1.4 and 1.08 at gaps of 2800, 2750 and 2200 cm\(^{-1}\) in the three hosts. The jumps are an artefact of keeping a single order, and they indicate how loosely the thermal factor is fixed by this recipe.

The 1 in \(1+n\) stands for spontaneous emission and the \(n\) for emission stimulated by phonons already present. When \(kT\ll E_p\), \(n\approx x\) is small, and once \(px\) is small too the factor is close to \(1+pe^{-E_p/kT}\). When \(kT\gg E_p\), \(1+n\approx kT/E_p+\tfrac12\) and the factor is close to \((kT/E_p+\tfrac12)^p\), provided the coupling is still weak in the sense derived below. The pure power \((kT/E_p)^p\) is reached only when \(kT\gg pE_p=\Delta E\); for \(p=9\) and \(kT=10E_p\) the factor is still 1.56 times larger than it.

### The reverse process

The ion can also absorb \(p\) phonons and climb back. The squared matrix element is then \(m!/(m-p)!\), which is zero for \(m<p\). Since \(p\) derivatives of \(x^m\) give \([m!/(m-p)!]\,x^{m-p}\),

\[
\left\langle\frac{m!}{(m-p)!}\right\rangle
=(1-x)\,x^p\frac{d^p}{dx^p}\frac1{1-x}
=p!\left(\frac{x}{1-x}\right)^p=p!\,n^p .
\]

Dividing the upward rate by the downward rate gives

\[
\frac{W_\uparrow}{W_\downarrow}=\left(\frac{n}{1+n}\right)^p=x^p=e^{-\Delta E/kT}.
\]

This is detailed balance for two levels of equal degeneracy, the case assumed here. At 300 K the ratio is \(5.6\times10^{-7}\). Even in the fastest host the upward rate is then only about \(2.9\times10^6\times5.6\times10^{-7}\approx1.6\) s\(^{-1}\). Refilling of the upper level can be ignored if other processes empty the lower level much faster than this.

### Numbers at 300 and 600 K

For the 350 cm\(^{-1}\) host at 300 K,

\[
\frac{E_p}{kT}=\frac{333.3}{208.5}=1.60,\qquad n=0.253,\qquad
(1.253)^9=7.6 ,
\]

so that \(W=0.0705\times7.635=0.54\) s\(^{-1}\). For the 550 cm\(^{-1}\) host \(n=0.100\) and \((1+n)^6=1.77\). For the 1100 cm\(^{-1}\) host \(n=0.0083\) and \((1+n)^3=1.03\). The rates in s\(^{-1}\) are:

| \(E_{\max}\) (cm\(^{-1}\)) | 0 K | 300 K | 600 K |
|---|---|---|---|
| 350 | 0.071 | 0.54 | 15 |
| 550 | \(8.0\times10^2\) | \(1.4\times10^3\) | \(6.9\times10^3\) |
| 1100 | \(2.8\times10^6\) | \(2.9\times10^6\) | \(3.8\times10^6\) |

Between 0 and 600 K the rate rises by a factor of 216 in the softest host and 1.33 in the stiffest. To see why, write the factor for a fixed gap as

\[
\ln(1+n)^p=-\frac{\Delta E}{E_p}\ln\!\left(1-e^{-E_p/kT}\right).
\]

Both \(\Delta E/E_p\) and the positive quantity \(-\ln(1-e^{-E_p/kT})\) decrease as \(E_p\) increases. A soft host needs more phonons, and each of its modes is more highly occupied.

The same expression shows what happens if \(q\) and \(E_{\max}\) replace \(p\) and \(E_p\) in the thermal factor. Since \(E_{\max}\ge E_p\), this shortcut cannot give a larger factor. At 300 K it gives 5.9, 1.50 and 1.01, which is 23%, 15% and 1% below the values for whole phonons.

### The fraction that emits light

Only radiation and multiphonon relaxation are counted. Cross relaxation between ions, quenching by impurities and the crystal-field splitting of the two levels are left out, so in a real host the yield can be lower. Let \(N\) be the number of ions in the upper level. Without refilling,

\[
\frac{dN}{dt}=-(W_r+W)N,\qquad N(t)=N_0e^{-(W_r+W)t}.
\]

Photons appear at the rate \(W_rN\). The radiative yield, photons per ion initially excited, is

\[
\eta=\frac1{N_0}\int_0^\infty W_rN\,dt=\frac{W_r}{W_r+W}.
\]

At 300 K this gives

\[
\begin{aligned}
350\ {\rm cm^{-1}}:&\quad \eta=\frac{1000}{1000+0.54}=0.9995,\\
550\ {\rm cm^{-1}}:&\quad \eta=\frac{1000}{1000+1418}=0.41,\\
1100\ {\rm cm^{-1}}:&\quad \eta=\frac{1000}{1000+2.90\times10^6}=3.4\times10^{-4}.
\end{aligned}
\]

The multiphonon lifetimes \(1/W\) are 1.9 s, 0.705 ms and 0.34 µs. The population itself decays with the lifetime \(1/(W_r+W)\), which in the first host is close to the radiative value of 1 ms.

The middle host lies near a balance point. At zero temperature the two rates are equal when \(C\varepsilon^{q_*}=W_r\), so

\[
q_*=\frac{\ln(C/W_r)}{\ln(1/\varepsilon)}=\frac{\ln10^7}{\ln20}=5.38 .
\]

The corresponding gaps \(q_*E_{\max}\) are 1883, 2959 and 5918 cm\(^{-1}\). The gap of 3000 cm\(^{-1}\) is just above the second value. In the 550 cm\(^{-1}\) host, radiation therefore wins narrowly in the cold, and the thermal factor of 1.77 reverses the order at room temperature.

## How far the model can be trusted

A displaced harmonic oscillator tests both the constant factor per phonon and the weak-coupling thermal factor. Suppose the electronic transition shifts the equilibrium position of one mode. In units of the phonon energy, the two vibrational Hamiltonians are \(a^\dagger a\) and

\[
a^\dagger a+\sqrt S\,(a+a^\dagger)=b^\dagger b-S,\qquad b=a+\sqrt S .
\]

The Huang-Rhys factor \(S\) measures the shift. With \(D=e^{\sqrt S(a^\dagger-a)}\) and \([a,a^\dagger]=1\), one has \(D^\dagger aD=a+\sqrt S=b\). The shifted eigenstates are therefore \(D^\dagger|m\rangle\). The vibrational weight of a transition that adds \(p\) phonons to \(m\) is the squared overlap \(|\langle m|D^\dagger|m+p\rangle|^2\).

For operators whose commutator is a number, \(e^{A+B}=e^Ae^Be^{-[A,B]/2}\). With \(A=-\sqrt S\,a^\dagger\) and \(B=\sqrt S\,a\), the commutator is \([A,B]=S\), and

\[
D^\dagger=e^{-S/2}\,e^{-\sqrt S\,a^\dagger}\,e^{\sqrt S\,a}.
\]

### The gap law

For \(m=0\), every power of \(a^\dagger\) gives zero when it acts to the left on \(\langle0|\). Only the term with \(a^p\) connects \(|p\rangle\) to \(|0\rangle\), and \(\langle0|a^p|p\rangle=\sqrt{p!}\). Thus

\[
|\langle0|D^\dagger|p\rangle|^2
=e^{-S}\left(\frac{S^{p/2}}{p!}\sqrt{p!}\right)^2=e^{-S}\frac{S^p}{p!}.
\]

The ratio of successive weights is \(S/(p+1)\). A strict exponential law would require a constant. For the illustrative value \(S=0.05\), which is not derived from \(\varepsilon\), the ratio falls from 0.0125 between three and four phonons to 0.0056 between eight and nine. In this model the logarithm of the weight is therefore only locally straight as a function of the gap. A pair \(C,\varepsilon\) fitted over one range of phonon numbers should not be carried far outside it.

### The thermal factor

For general \(m\), keep the first two terms that lower \(m+p\) to \(m\). One contains \(a^p\), the other \(a^\dagger a^{p+1}\). Because \(a^p|m+p\rangle=\sqrt{(m+p)!/m!}\,|m\rangle\) and \(a^\dagger a|m\rangle=m|m\rangle\),

\[
\langle m|D^\dagger|m+p\rangle
=e^{-S/2}\frac{S^{p/2}}{p!}\sqrt{\frac{(m+p)!}{m!}}
\left[1-\frac{Sm}{p+1}+O(S^2)\right].
\]

Squaring turns the bracket into \(1-2Sm/(p+1)\) to first order. The thermal average then needs the mean of \(m\) with weights \((m+p)!\,x^m/m!\). From the sum \(F(x)\) found above, this mean is

\[
\frac{xF'(x)}{F(x)}=(p+1)\frac{x}{1-x}=(p+1)n .
\]

The factor \(p+1\) cancels, and relative to zero temperature

\[
\text{thermal factor}=(1+n)^p\left[1-2nS+O(S^2)\right].
\]

The simple factor thus requires \(2nS\ll1\). For \(p=9\) at 300 K and \(S=0.05\), the correction is \(2\times0.253\times0.05=0.025\). It lowers 7.64 to 7.44, in agreement with the value 7.44 from numerical diagonalization of the displaced oscillator. This small \(S\), however, gives a step ratio of only 0.0056 between eight and nine phonons. To reproduce \(\varepsilon=0.05\) there, the oscillator needs \(S=9\varepsilon=0.45\). Then \(2nS\) is 0.23 at 300 K and 0.74 at 600 K, and diagonalization lowers the factors from 7.6 to 6.1 and from 216 to 107. For \(p=6\) the matching value \(S=0.30\) lowers 1.77 to 1.67 and 8.6 to 6.7, so the reversal in the middle host survives. If the coupling is of this size, the simple factor overestimates the 600 K rate of the soft host by about a factor of two. The numerical check also tests the thermal averages by explicit summation.

## Comparing the estimate with the solution

At 300 K the solution exceeds the scaling estimate in every host. The ratio separates into two factors:

\[
\frac{W(T)}{W_{\rm est}}=\varepsilon^{\,q-p}\,(1+n)^p .
\]

The first comes from using the smooth gap law instead of a rounded phonon number, the second from heat. Neither can be less than one, because \(q\le p\) and \(n\ge0\). Numerically,

\[
\begin{aligned}
350\ {\rm cm^{-1}}:&\quad 3.61\times7.64\approx28,\\
550\ {\rm cm^{-1}}:&\quad 5.12\times1.77\approx9.1,\\
1100\ {\rm cm^{-1}}:&\quad 2.26\times1.025\approx2.3 .
\end{aligned}
\]

The estimate gives the right order of the hosts and the right verdict for the two extreme ones. In the soft host the rate could grow by a further factor of 100 and still remain well below \(W_r\). In the stiff host it exceeds \(W_r\) by a factor of nearly 3000.

For the middle host the estimate gives \(\eta=1000/(1000+156)=0.86\), whereas the solution gives 0.41. Part of this difference is a matter of convention. If the rounded law \(C\varepsilon^p\) is kept and only the thermal factor is added, the rate is \(156.3\times1.772\approx277\) s\(^{-1}\) and the yield 0.78. Parameters fitted with the smooth law must be used with the smooth law; mixing the conventions changes this rate fivefold.

At fixed \(C\), a change of \(\varepsilon\) matters even more. Doubling it multiplies \(W(0)\) by \(2^q\), which is 380, 44 and 6.6 for the three hosts. Doubling \(C\) merely doubles each rate. At fixed \(C\), the rate in the soft host is therefore the most sensitive to \(\varepsilon\). In a fit, \(C\) and \(\varepsilon\) are strongly correlated, and the uncertainty of a predicted rate depends instead on how far the gap lies from the fitted range. Radiation would still dominate in the soft host at 300 K: with \(\varepsilon\) doubled, \(W\) would be about \(0.54\times380\approx205\) s\(^{-1}\), and \(\eta\) would still be about 0.83. In the middle host the same change would raise \(W\) to about \(6\times10^4\) s\(^{-1}\) and reduce \(\eta\) to about 0.016. Near the balance point, a useful prediction of the yield needs parameters fitted to that particular host.

## Computed results

```
gap = 3000 cm^-1
C = 1.0e+10 s^-1, eps = 0.05
radiative rate = 1.0e+03 s^-1
kT at 300 K = 208.51 cm^-1
kT at 600 K = 417.02 cm^-1
up/down ratio at 300 K = 5.642e-07
oscillator S = 0.05
oscillator weight ratio 3->4 = 0.01250
oscillator weight ratio 8->9 = 0.00556
crossover gap in phonons = 5.380
HOST 350 cm^-1: q = 8.571, p = 9
 E_p = 333.3 cm^-1, alpha = 8.5592e-03 cm
 W(0 K) = 7.052e-02 s^-1
 W(0 K) with integer p = 1.953e-02 s^-1
 n(300 K) = 0.25340
 (1+n)^p: 300 K 7.6351, 600 K 215.8432
 shortcut factor 300 K = 5.8750
 oscillator factor 300 K = 7.4446
 W(300 K) = 5.384e-01 s^-1
 W(600 K) = 1.522e+01 s^-1
 multiphonon lifetime 300 K = 1.857e+00 s
 radiative yield 300 K = 9.995e-01
 crossover gap 0 K = 1883 cm^-1
 W(0 K) multiplier, eps doubled = 380.41
HOST 550 cm^-1: q = 5.455, p = 6
 E_p = 500.0 cm^-1, alpha = 5.4468e-03 cm
 W(0 K) = 8.007e+02 s^-1
 W(0 K) with integer p = 1.563e+02 s^-1
 n(300 K) = 0.09999
 (1+n)^p: 300 K 1.7715, 600 K 8.6101
 shortcut factor 300 K = 1.4990
 oscillator factor 300 K = 1.7539
 W(300 K) = 1.418e+03 s^-1
 W(600 K) = 6.894e+03 s^-1
 multiphonon lifetime 300 K = 7.050e-04 s
 radiative yield 300 K = 4.135e-01
 crossover gap 0 K = 2959 cm^-1
 W(0 K) multiplier, eps doubled = 43.85
HOST 1100 cm^-1: q = 2.727, p = 3
 E_p = 1000.0 cm^-1, alpha = 2.7234e-03 cm
 W(0 K) = 2.830e+06 s^-1
 W(0 K) with integer p = 1.250e+06 s^-1
 n(300 K) = 0.00833
 (1+n)^p: 300 K 1.0252, 600 K 1.3310
 shortcut factor 300 K = 1.0141
 oscillator factor 300 K = 1.0244
 W(300 K) = 2.901e+06 s^-1
 W(600 K) = 3.766e+06 s^-1
 multiphonon lifetime 300 K = 3.447e-07 s
 radiative yield 300 K = 3.446e-04
 crossover gap 0 K = 5918 cm^-1
 W(0 K) multiplier, eps doubled = 6.62
```
